# The slope of the electron form factor $F_1$ at order $\alpha$, part 2

We seek the slope $F_1'(0)$ of the one-loop electron form factor, with photon mass $\lambda$ or in $d=4-2\epsilon$ dimensions. Feynman parameters gave

$$F_1=1+\frac{\alpha}{3\pi}\frac{q^2}{m^2}\left[\ln\frac m\lambda-\frac38+\frac{9\pi}{16}\frac\lambda m+O\!\left(\frac{\lambda^2}{m^2}\ln\frac m\lambda\right)\right]+O(q^4),\tag{1}$$

$$m^2F_1'(0)=\frac{\alpha}{2\pi}\,C\left[\frac14-\frac{2-\epsilon}{6\epsilon(1-2\epsilon)}\right],\qquad C=\Gamma(1+\epsilon)\left(\frac{4\pi\mu^2}{m^2}\right)^{\epsilon}.\tag{2}$$

The second derivation uses the pair-production cut, $t=q^2>4m^2$.

Units are $\hbar=c=1$, metric $(+,-,-,-)$, $\alpha=e^2/4\pi$, $e^2\to e^2\mu^{2\epsilon}$; $r=\lambda/m$, $L=\ln(1/r)$, $\bar\mu^2=4\pi e^{-\gamma_E}\mu^2$. Electron momenta are $p,p'$, with $q=p'-p$, $S=p+p'$; the virtual photon carries $l$, and $D_3=l^2-\lambda^2$. We write $\hat a=\gamma_\nu a^\nu$; $\simeq$ means equality between on-shell spinors, so $\hat q\simeq0$, $\hat S\simeq2m$. The vertex is $\Gamma^\mu=\gamma^\mu F_1+\frac{i\sigma^{\mu\nu}q_\nu}{2m}F_2$, and

$$S^\mu\simeq2m\gamma^\mu-i\sigma^{\mu\nu}q_\nu.\tag{3}$$

Hence $G\gamma^\mu+H\,mS^\mu$ contributes $G+2m^2H$ to $F_1$ and $-2m^2H$ to $F_2$. The diagram's numerator obeys

$$N^\mu\simeq4p\cdot p'\,\gamma^\mu-2\left(\gamma^\mu\hat l\hat p'+\hat p\,\hat l\gamma^\mu\right)-(d-2)\left(2l^\mu\hat l-l^2\gamma^\mu\right),\tag{5}$$

$$\gamma^\mu\hat S\hat p'+\hat p\hat S\gamma^\mu\simeq2S^2\gamma^\mu-2mS^\mu.\tag{6}$$

The first derivation used

$$F_1(q^2)=1+\delta F_1(q^2)-\delta F_1(0),\tag{7}$$

$$\int_0^\infty\frac{t^{2s-1}\,dt}{(1+t^2)^{n}}=\frac12B(s,n-s)=\frac{\Gamma(s)\Gamma(n-s)}{2\Gamma(n)},\tag{9}$$

$$\delta F_1=\frac\alpha{2\pi}(4\pi\mu^2)^\epsilon\int dx\,dy\,dz\,\delta(1-x-y-z)\left[(1-\epsilon)^2\Gamma(\epsilon)\Delta^{-\epsilon}+\Gamma(1+\epsilon)A\,\Delta^{-1-\epsilon}\right],\tag{10}$$

with $l=\ell+a$, $a=xp+yp'$, $w=x+y$, $\Delta=w^2m^2-xyq^2+z\lambda^2$, $A=m^2\left[(1-\epsilon)w^2+2w-2\right]+q^2\left[1-w+(1-\epsilon)xy\right]$. At $m=1$, $F_1'(0)=(\alpha/2\pi)CI$; for $\lambda=0$, $I$ is

$$I_{\rm h}=\frac{1-\epsilon}{2(2-2\epsilon)}-\frac{2-\epsilon}3\left[\frac1{1-2\epsilon}+\frac1{2\epsilon}\right]=\frac14-\frac{2-\epsilon}{6\epsilon(1-2\epsilon)}.\tag{12}$$

With both regulators, $I=I_{\rm h}+\frac{r^{-2\epsilon}}{3\epsilon}+O(r^{1-2\epsilon})$ (full, hard, soft in the table). Also

$$m^2F_1'(0)=\frac\alpha{3\pi}\left[-\frac1{2\epsilon}+\ln\frac m{\bar\mu}-\frac38+O(\epsilon)\right],\tag{13}$$

$$\ln\lambda\ \leftrightarrow\ \frac1{2\epsilon}+\ln\bar\mu.\tag{14}$$

On the cut, $m=1$, $q=(2E,\mathbf 0)$, $p'=(E,P\mathbf z)$, $p=(-E,P\mathbf z)$, $E^2=1+P^2$, $t=4E^2$, $S^2=-4P^2$, $p\cdot p'=-(1+2P^2)$. For real $t>4$ and $\lambda<2$, only the on-shell intermediate pair, with momentum $\mathbf k=P\mathbf n$, gives an imaginary part:

$${\rm Im}\,\delta\Gamma^\mu=\frac{e^2\mu^{2\epsilon}}{(2\pi)^d}\,\frac{2\pi^2}{8E^2}\,P^{d-2}\frac EP\,\Omega_{d-1}\left\langle\frac{N^\mu}{D_3}\right\rangle=\kappa\,\frac{P^{1-2\epsilon}}E\left\langle\frac{N^\mu}{D_3}\right\rangle,\tag{15}$$

averaged over $\mathbf n$, with $\Omega_n=2\pi^{n/2}/\Gamma(n/2)$ and

$$\kappa=\frac{\alpha\sqrt\pi\,(4\pi\mu^2)^\epsilon}{8\,\Gamma(\frac32-\epsilon)},\qquad\kappa=\frac\alpha4\ \text{ at }\epsilon=0.$$

### The numerator on the cut

On the cut $l=(0,P(\mathbf z-\mathbf n))$. With $u=1-\mathbf n\cdot\mathbf z$, $l^2=-2P^2u$, $D_3=-(2P^2u+\lambda^2)$ and $\sin^2\theta=u(2-u)$. At fixed $u$, average over the $d-2$ directions transverse to $\mathbf z$. The component of $l$ along $\mathbf z$ is $Pu$, so $\langle l^\alpha\rangle=\frac u2S^\alpha$ and

$$\langle l^\alpha l^\beta\rangle=\frac{u^2}4S^\alpha S^\beta-\frac{P^2u(2-u)}{d-2}\left[g^{\alpha\beta}-\frac{q^\alpha q^\beta}{q^2}-\frac{S^\alpha S^\beta}{S^2}\right].$$

The bracket projects on the transverse directions, and the minus sign is that of the spatial metric. Contracting with $\gamma_\beta$ and using $\hat q\simeq0$, $\hat S\simeq2$, $S^2=-4P^2$,

$$\langle l^\mu\hat l\rangle\simeq\frac{u^2}2S^\mu-\frac{u(2-u)}{d-2}\left[P^2\gamma^\mu+\frac12S^\mu\right].$$

The linear term of (5) is $-u(2S^2\gamma^\mu-2S^\mu)=u(8P^2\gamma^\mu+2S^\mu)$ by (6). The quadratic term is $-(d-2)u^2S^\mu+u(2-u)(2P^2\gamma^\mu+S^\mu)-2(d-2)P^2u\gamma^\mu$. The coefficients of $\gamma^\mu$ and $S^\mu$ are therefore

$$G=-4(1+2P^2)+(16-2d)P^2u-2P^2u^2,\qquad H=4u-(d-1)u^2.$$

For $d=4$ and $P\gg1$, $G\to-2P^2(1+\cos\theta)^2$. One factor $1+\cos\theta$ belongs to the helicity-conserving rescattering amplitude, the other to the overlap of the spin-one states of the pair before and after it. Applying the rule below (3) and the sign of $D_3$,

$${\rm Im}F_1=\kappa\frac{P^{1-2\epsilon}}E\left\langle\frac{4(1+2P^2)-u\left[(16-2d)P^2+8\right]+u^2\left[2P^2+2(d-1)\right]}{2P^2u+\lambda^2}\right\rangle,\tag{16}$$

$${\rm Im}F_2=\kappa\frac{P^{1-2\epsilon}}E\left\langle\frac{2u\left[4-(d-1)u\right]}{2P^2u+\lambda^2}\right\rangle.\tag{17}$$

The measure $\sin^{d-3}\theta\,d\theta$ gives the remaining average the weight $[u(2-u)]^{-\epsilon}du$ on $0\le u\le2$. The infrared divergence is now the forward singularity $1/u$ of Coulomb scattering, and only the first term of (16) has it. That term is positive, as it is for attraction between electron and positron.

### The dispersion relation

Assume that $F_1(t)$ is analytic except for the cut $t\ge4$, is real below it, and grows more slowly than $|t|$. Apply Cauchy's theorem to $[F_1(t')-F_1(0)]/[t'(t'-q^2)]$ on a large circle indented along the cut. The circle drops out, the discontinuity across the cut is $2i\,{\rm Im}F_1$, and with $F_1(0)=1$

$$F_1(q^2)=1+\frac{q^2}\pi\int_4^\infty\frac{{\rm Im}F_1(t)\,dt}{t(t-q^2)}.\tag{18}$$

With $dt=8P\,dP$ and $t^2=16E^4$ the slope is $F_1'(0)=\frac1{2\pi}\int_0^\infty dP\,P\,E^{-4}\,{\rm Im}F_1$. The nearest singularity, at $t=4m^2$, sets the radius of convergence of the series in $q^2$.

### Photon mass

At $d=4$ define $I_n=\frac12\int_0^2du\,u^n/(2P^2u+\lambda^2)$ and $b=\lambda^2/2P^2$. Direct integration gives $I_0=\ln(1+2/b)/4P^2$, and $u/(u+b)=1-b/(u+b)$ gives $I_1=\frac1{2P^2}-bI_0$, $I_2=\frac1{2P^2}-bI_1$. Then

$$F_1'(0)=\frac\alpha{8\pi}\int_0^\infty\frac{dP}{E^5}\,W,\qquad W=P^2\left[4(1+2P^2)I_0-8(1+P^2)I_1+(2P^2+6)I_2\right].$$

For $P\gg\lambda$, $b\to0$, the last two terms give $\frac12(-8-8P^2+2P^2+6)$, and

$$W\to W_0=(1+2P^2)\ln\frac{4P^2}{\lambda^2}-1-3P^2.\tag{19}$$

$W_0$ is integrable at $P=0$. From (9) with $n=\frac52$, $\int E^{-5}dP=\frac23$ ($s=\frac12$) and $\int P^2E^{-5}dP=\frac13$ ($s=\frac32$). Differentiating (9) with respect to $s$ inserts $\ln P^2$ and multiplies the result by $\psi(s)-\psi(n-s)$. With $\psi(1)=-\gamma_E$, $\psi(\frac12)=-\gamma_E-2\ln2$ and $\psi(s+1)=\psi(s)+1/s$, these factors are $\psi(\frac12)-\psi(2)=-2\ln2-1$ and $\psi(\frac32)-\psi(1)=2-2\ln2$. So

$$\int\frac{W_0\,dP}{E^5}=\frac43\ln\frac4{\lambda^2}+\frac23(-2\ln2-1)+\frac23(2-2\ln2)-\frac23-1=\frac83L-1.$$

The terms in $\ln2$ cancel, and $\frac\alpha{8\pi}(\frac83L-1)=\frac\alpha{3\pi}(L-\frac38)$.

The linear correction comes from $P\sim\lambda$, where $E=1$ and $P^2$ is negligible beside 1. There $W-W_0=\ln(1+\lambda^2/4P^2)+[P^2(-8I_1+6I_2)+1]$. The recursion turns the bracket into $(8b+6b^2)P^2I_0-3b$. With $y=2P/\lambda$, $b=2/y^2$ and $dP=\frac\lambda2dy$,

$$\int(W-W_0)\,dP=\frac\lambda2\int_0^\infty dy\left[\ln\!\left(1+\frac1{y^2}\right)+\frac{4\ln(1+y^2)}{y^2}+6\,\frac{\ln(1+y^2)-y^2}{y^4}\right].$$

Integration by parts, with vanishing boundary terms, reduces the three integrals to $\int\frac{2dy}{1+y^2}=\pi$, $4\int\frac{2dy}{1+y^2}=4\pi$ and $6\cdot\frac13\int\frac{-2dy}{1+y^2}=-2\pi$. The total is $\frac\lambda2\cdot3\pi$, and the factor $\frac38$ that converts $\alpha/8\pi$ into $\alpha/3\pi$ gives $\frac{9\pi}{16}\lambda$. Equation (1) is recovered. A correction of relative order $\lambda$ and not $\lambda^2$ comes from the region near threshold, where ${\rm Im}F_1\propto W_0/P$ has the $1/P$ growth of the Coulomb scattering phase, which the photon mass removes for $P\lesssim\lambda$.

### Dimensional regularization

For $\lambda=0$ the weight is symmetric about $u=1$, so $\langle u\rangle=1$. With $u=2v$,

$$J=\left\langle\frac1u\right\rangle=\frac{B(-\epsilon,1-\epsilon)}{2B(1-\epsilon,1-\epsilon)}=\frac{\Gamma(-\epsilon)\Gamma(2-2\epsilon)}{2\,\Gamma(1-\epsilon)\Gamma(1-2\epsilon)}=-\frac{1-2\epsilon}{2\epsilon},$$

which converges for $\epsilon<0$. With $16-2d=8+4\epsilon$ and $2(d-1)=6-4\epsilon$ the average in (16) is $P^{-2}[2(1+2P^2)J-(1+2\epsilon)-(3+2\epsilon)P^2]=c_0P^{-2}+c_2$, where

$$c_0=2J-1-2\epsilon=\frac{-1+\epsilon-2\epsilon^2}\epsilon,\qquad c_2=4J-3-2\epsilon=\frac{-2+\epsilon-2\epsilon^2}\epsilon.$$

The slope is $\frac\kappa{2\pi}\int dP\,E^{-5}(c_0P^{-2\epsilon}+c_2P^{2-2\epsilon})$. By (9) the two integrals are $\Gamma(\frac12-\epsilon)\Gamma(2+\epsilon)/2\Gamma(\frac52)$ and $\Gamma(\frac32-\epsilon)\Gamma(1+\epsilon)/2\Gamma(\frac52)$; the second converges at large $P$ for $\epsilon>-1$. Using $\Gamma(\frac52)=\frac34\sqrt\pi$ and $\Gamma(\frac12-\epsilon)=2\Gamma(\frac32-\epsilon)/(1-2\epsilon)$, the factor $\Gamma(\frac32-\epsilon)$ cancels against $\kappa$, and $\frac{\sqrt\pi}8\cdot\frac2{3\sqrt\pi}=\frac1{12}$:

$$F_1'(0)=\frac\alpha{2\pi}\,C\,\frac{2(1+\epsilon)c_0+(1-2\epsilon)c_2}{12(1-2\epsilon)}.$$

Multiplying out, $\epsilon(1+\epsilon)c_0=-1-\epsilon^2-2\epsilon^3$ and $\epsilon(1-2\epsilon)c_2=-2+5\epsilon-4\epsilon^2+4\epsilon^3$. The cubic terms cancel in the sum, and the fraction is $(-4+5\epsilon-6\epsilon^2)/[12\epsilon(1-2\epsilon)]$. Putting (12) over the same denominator gives the numerator $3\epsilon(1-2\epsilon)-2(2-\epsilon)=-4+5\epsilon-6\epsilon^2$. This is (2).

The average in (17) is $[4-(3-2\epsilon)]/P^2=(1+2\epsilon)/P^2$. If $F_2$ vanishes at infinity no subtraction is needed, and $F_2(0)=\frac1\pi\int{\rm Im}F_2\,dt/t=\frac{2\kappa}\pi(1+2\epsilon)\int P^{-2\epsilon}E^{-3}dP=\frac\kappa\pi(1+2\epsilon)\Gamma(\frac12-\epsilon)\Gamma(1+\epsilon)/\Gamma(\frac32)=\frac\alpha{2\pi}C\frac{1+2\epsilon}{1-2\epsilon}$, as before.

The dictionary (14) is visible on the cut itself. The singular average enters as $(4\kappa/\alpha)P^{-2\epsilon}J$. Here $4\kappa/\alpha=(4\pi\mu^2)^\epsilon\Gamma(\frac32)/\Gamma(\frac32-\epsilon)=1+\epsilon[\ln4\pi\mu^2+\psi(\frac32)]+\dots$, and with $\psi(\frac32)=2-\gamma_E-2\ln2$ the bracket is $2\ln\bar\mu+2-2\ln2$. Multiplying by $P^{-2\epsilon}=1-2\epsilon\ln P$ and $J=-\frac1{2\epsilon}+1$,

$$\frac{4\kappa}\alpha P^{-2\epsilon}J=-\frac1{2\epsilon}+1+\ln P-\ln\bar\mu-1+\ln2+O(\epsilon)=-\frac1{2\epsilon}+\ln\frac{2P}{\bar\mu}+O(\epsilon).$$

The photon-mass counterpart is $2P^2I_0\to\ln(2P/\lambda)$, and the other terms of (16) agree at $\epsilon\to0$, $\lambda\to0$. Thus (14) holds for each $t$ on the cut, and through (18) for the whole one-loop $F_1(q^2)$ below threshold.

## What each derivation assumes

Both start from the Feynman rules and the numerator (5), and both are limited to order $\alpha$ and to on-shell external legs. Off shell the reductions marked $\simeq$ fail, more structures appear, and the virtuality itself cuts off the infrared logarithm.

The parametric derivation works at $q^2<4m^2$. It needs a regulator for an ultraviolet-divergent integral, the shift $l\to\ell+a$, symmetric integration and the Wick rotation. It obtains $F_1(0)=1$ from the Ward identity (7), which it can verify because (10) supplies $\delta F_1(0)$. It assumes nothing about analyticity.

The dispersive derivation meets no ultraviolet divergence, since (16) is an integral over a sphere, and in the photon-mass case it never leaves four dimensions. In exchange it takes three inputs. The first is the subtraction constant $F_1(0)=1$, which the cut cannot give. The second is that the cut from $4m^2$ is the only singularity. The pole analysis above covers real $t>4m^2$ and $\lambda<2m$, but excluding complex singularities takes a separate argument. Equation (10) supplies it: $\Delta$ vanishes only at the real values $q^2=(w^2m^2+z\lambda^2)/xy\ge4m^2$. The third is growth slower than $|t|$. It is consistent with (16), which grows like $\ln t$ for a photon mass and like $t^{-\epsilon}$ for $\lambda=0$, but (16) cannot exclude a term linear in $t$ added to $F_1$, which would shift the slope with no imaginary part. In (10), $\Delta$ and $A$ are both linear in $q^2$ and no such term arises for $\epsilon>-1$. At $\epsilon=-1$ the pole of $\Gamma(1+\epsilon)$ in $C$ signals that in six dimensions this term appears as a new counterterm.

The two routes locate the infrared logarithm differently: at $w\to0$ in the first, at forward rescattering in the second. In $d$ dimensions the first uses the $\epsilon$-dependent parts of $A$, whose $m^2$ and $q^2$ terms carry $w^2$ and so never multiply the pole. The second uses the $\epsilon$-dependent parts of (16), which carry $u$ and are equally harmless. In both, the finite terms left by $\epsilon$ times the pole come only from the measure and the denominators, while the infrared-finite numerator terms at $\epsilon=0$ add further constants.

The program evaluates the cut by a third piece of algebra, projecting $F_1$ and $F_2$ with symbolic $d$-dimensional traces, and integrates (18) numerically. It asserts agreement with the parametric formulas at $\lambda=0.5\,m$ for the slope, for $F_1(-3m^2)$ and for $F_2(0)$, to $10^{-10}$ in units of $\alpha$. For $r=10^{-2},10^{-3},10^{-4}$ the bracket of (1) minus $L$ is $-0.357972$, $-0.373243$, $-0.374823$; adding $\frac38$ and dividing by $r$ gives $1.7028$, $1.7573$, $1.7658$, approaching $9\pi/16=1.7671$. At $\mu=m$ the slope per unit $\alpha$ from the cut equals (2) at $\epsilon=-0.05,-0.25,-0.5$, with values $0.93472598$, $0.12948262$, $0.05305165$. The last case is $d=5$, where $C=\frac12$, $I_{\rm h}=\frac23$, the slope is $\alpha/6\pi$ and $F_2(0)$ vanishes.

## Cancellation against soft emission

The slope alone is not observable, since it depends on $\lambda$ or $\epsilon$. A detector accepts events with undetected photons of energy below some $K$, measured here in the rest frame of $p$, with $\lambda\ll K\ll m$. $K$ must also be small compared with $V\sqrt{-q^2}$, where $V$ is the speed of the incoming electron relative to the scatterer. Losing the energy $K$ changes the momentum transfer along the motion by about $K/V$, and this change must leave the elastic amplitude nearly unaltered. For a soft photon emitted after the scattering, $\bar u\,\hat\varepsilon^*(\hat p'+\hat l+m)/[(p'+l)^2-m^2]\to\bar u\,p'\cdot\varepsilon^*/p'\cdot l$; emission before it has the denominator $-2p\cdot l$ and the opposite sign. The ratio of the term $\lambda^2$ in these denominators to $2m\omega$ is at most $\lambda/2m$. Because the two currents nearly cancel at small velocity, dropping this term also requires $\lambda\ll\sqrt{-q^2}$, which the conditions on $K$ imply. The amplitude is the elastic one times $e\,\varepsilon^*\!\cdot J$, up to a sign, with $J^\mu=p'^\mu/p'\cdot l-p^\mu/p\cdot l$. Because $l\cdot J=0$, the polarization sum is $-J^2$, also for the three polarizations of a massive photon, and

$$P_{\rm soft}=e^2\mu^{2\epsilon}\int_{\omega<K}\frac{d^{d-1}l}{(2\pi)^{d-1}2\omega}\,(-J^2).$$

For a small final velocity $\mathbf v$, with $v^2=-q^2/m^2$ to leading order, $\mathbf J=\mathbf v/\omega$ and $J^0=\frac1{\omega-\mathbf v\cdot\mathbf l}-\frac1\omega=\mathbf v\cdot\mathbf l/\omega^2$, so $-J^2=\frac{v^2}{\omega^2}\left(1-\frac{\mathbf l^2}{\omega^2}\cos^2\theta\right)$.

With a photon mass, $\langle\cos^2\theta\rangle=\frac13$ and the prefactor is $4\pi e^2/[2(2\pi)^3]=\alpha/\pi$. The substitution $|\mathbf l|=\lambda\sinh\eta$, $\omega=\lambda\cosh\eta$ gives $\int(\tanh^2\eta-\frac13\tanh^4\eta)\,d\eta$ up to $\eta_K=\ln(2K/\lambda)$, neglecting $\lambda^2/K^2$. The primitives are $\eta-\tanh\eta$ and $\eta-\tanh\eta-\frac13\tanh^3\eta$, so the integral is $\frac23\eta_K-1+\frac49$ and

$$P_{\rm soft}=\frac{2\alpha}{3\pi}\frac{-q^2}{m^2}\left[\ln\frac{2K}\lambda-\frac56\right].$$

For a massless photon, $\langle\cos^2\theta\rangle=1/(d-1)$ gives the angular factor $\frac{2-2\epsilon}{3-2\epsilon}=\frac23(1-\frac\epsilon3+\dots)$. The radial integral is $\int_0^K\omega^{-1-2\epsilon}d\omega=K^{-2\epsilon}/(-2\epsilon)$. The prefactor changes by the factor $(4\pi\mu^2)^\epsilon\Gamma(\frac32)/\Gamma(\frac32-\epsilon)=1+\epsilon(2\ln\bar\mu+2-2\ln2)$ found above. The bracket becomes $-\frac1{2\epsilon}+\ln K-\ln\bar\mu-1+\ln2+\frac16=-\frac1{2\epsilon}+\ln\frac{2K}{\bar\mu}-\frac56$, which again obeys (14). The elastic rate carries $F_1^2=1+2(F_1-1)$, and in either scheme

$$2(F_1-1)+P_{\rm soft}=\frac{2\alpha}{3\pi}\frac{q^2}{m^2}\left[\ln\frac m{2K}-\frac38+\frac56\right]=\frac{2\alpha}{3\pi}\frac{q^2}{m^2}\left[\ln\frac m{2K}+\frac{11}{24}\right].\tag{20}$$

The regulator has dropped out. Replacing $\lambda$ in (1) by an energy cutoff is legitimate only through $\ln\lambda\to\ln2K-\frac56$. Equation (20) is the infrared-sensitive part of a cross section; $F_2$ and vacuum polarization add finite terms of the same order $\alpha q^2/m^2$. The one-loop form is useful while $(\alpha/\pi)(|q^2|/m^2)\ln(m/K)\ll1$; beyond that, multiple soft emission has to be summed. In an atom the binding energies take the place of $K$, and the low-energy part is a sum over atomic states, not the free-electron current $J^\mu$.

## Worked example

Take an electron, $m=510.999$ keV, $\alpha=0.007297353$, with the chosen values $\lambda=0.01$ keV, $q^2=-Q^2$, $Q=100$ keV and $K=10$ keV. Then $r=1.95695\times10^{-5}$, $Q^2/m^2=0.038297$ and $\alpha/3\pi=7.74273\times10^{-4}$.

The bracket of (1) is $10.84154-0.375=10.46654$. The dispersion integral at this $\lambda$ gives $10.46657$; the difference is the linear term $9\pi r/16=3.46\times10^{-5}$. The slope is $7.74273\times10^{-4}\times10.46654=8.10396\times10^{-3}/m^2$, which with $\hbar/mc=386.159$ fm is $1208.5$ fm$^2$. The number belongs to this $\lambda$ and is not a property of the electron.

The linear term gives $F_1-1=-0.038297\times8.10396\times10^{-3}=-3.1035\times10^{-4}$. The full one-loop value from (18) is $-3.0868\times10^{-4}$, a ratio of $0.99459$, or $0.54\%$ less in magnitude than the linear value. Its size is set by the logarithmic part of (19). Expanding $1/(t+Q^2)=t^{-1}(1-Q^2/4E^2+\dots)$ in (18), the relative correction to the coefficient of $L$ is $-\frac{Q^2}4\int(1+2P^2)E^{-7}dP\big/\frac43$. By (9) the integral is $\frac8{15}+2\cdot\frac2{15}=\frac45$, so the correction is $-\frac3{20}Q^2/m^2=-0.57\%$ of the term in $L$, or, multiplied by $L/(L-\frac38)=1.036$, $-0.60\%$ of the linear value. The remainder, of opposite sign, comes from the non-logarithmic terms and from higher orders in $Q^2$.

In dimensional regularization take $\epsilon=-0.01$ and $\bar\mu=m$, that is $\mu=0.37647\,m$ and $C=1.0000827$. The bracket of (13) is $50-0.375=49.625$. The term of order $\epsilon$ is $-(\frac32+\frac{\pi^2}{24})\epsilon=0.01911$, where $\frac{\pi^2}{24}$ comes from $-\frac1{2\epsilon}\cdot\frac{\pi^2}{12}\epsilon^2$. The sum $49.64411$ exceeds the exact $49.64381$, obtained both from (2) and from the cut, by $3\times10^{-4}$, close to the term $-3\epsilon^2$ of $\frac32I_{\rm h}$, which is the main part of the order-$\epsilon^2$ correction (the expansion of $C$ adds about $-0.1\,\epsilon^2$). The slope is $7.74273\times10^{-4}\times49.64381=3.84379\times10^{-2}/m^2$, or $5731.8$ fm$^2$. It differs from the photon-mass value because by (14) this $\epsilon$ corresponds to $\ln(m/\lambda)=50$.

For the soft photons, $\ln(2K/\lambda)-\frac56=6.76757$, and quadrature of the unexpanded current $J^\mu$ at small velocity gives the same five decimals. Then $P_{\rm soft}=2\times7.74273\times10^{-4}\times0.038297\times6.76757=4.0134\times10^{-4}$, while $2(F_1-1)=-6.2071\times10^{-4}$ from the slope. The sum is $-2.1936\times10^{-4}$. Equation (20) has the bracket $3.24064+\frac{11}{24}=3.69897$. The photon-mass calculation gives $10.46657-6.76757=3.69900$, higher by the linear term in $r$. The dimensional calculation at $\epsilon=-10^{-7}$ gives $3.69897$ for both $\mu=m$ and $\mu=5m$. This part of the rate for scattering with less than 10 keV radiated lies about $0.022\%$ below the tree rate, to leading order in $Q^2/m^2$, $K/m$ and $K/(VQ)$. The last ratio is at least $0.1$, its value for a fast electron, so the number is only an estimate for the physical kinematics.

## Table of computed values

```
photon mass, bracket b = 3 pi m^2 F1'(0)/alpha from the cut (dimensionless)
 r=1e-02: b=4.247198, b-ln(1/r)=-0.357972, (b-ln(1/r)+3/8)/r=1.7028
 r=1e-03: b=6.534513, b-ln(1/r)=-0.373243, (b-ln(1/r)+3/8)/r=1.7573
 r=1e-04: b=8.835517, b-ln(1/r)=-0.374823, (b-ln(1/r)+3/8)/r=1.7658
 9 pi/16 = 1.7671
dim. reg., mu = m: m^2 F1'(0)/alpha and F2(0)/alpha (dimensionless)
 e=-0.05: slope cut=0.93472598, closed=0.93472598, F2(0) cut=0.11834749
 e=-0.25: slope cut=0.12948262, closed=0.12948262, F2(0) cut=0.03452870
 e=-0.5: slope cut=0.05305165, closed=0.05305165, F2(0) cut=0.00000000
 series of pi m^2 F1'(0)/(alpha C): -e/2 - 1/8 - 1/(6*e)
regions e=0.2, r=1e-08: full=2639.2387, soft=2641.4887, full-soft=-2.2500, hard=-2.2500
example: alpha=0.007297353, m=510.999 keV, hbar/mc=386.159 fm
 lam=0.01 keV, Q=100.0 keV, K=10.0 keV, lam/m=1.95695e-05, Q^2/m^2=0.038297
 alpha/3pi=7.74273e-04, ln(m/lam)=10.84154
 bracket formula=10.46654, cut=10.46657, 9 pi r/16=3.46e-05
 F1'(0)=8.10396e-03 /m^2 = 1208.5 fm^2
 F1-1 at q^2=-Q^2: slope=-3.10354e-04, full=-3.08676e-04, ratio=0.99459
 e=-0.01, mubar=m: mu/m=0.37647, C=1.0000827
 bracket cut=49.64381, closed=49.64381, -1/(2e)-3/8=49.62500, O(e) term=0.01911
 F1'(0)=3.84379e-02 /m^2 = 5731.8 fm^2
 soft bracket quadrature=6.76757, ln(2K/lam)-5/6=6.76757
 P_soft (photon mass)=4.01344e-04, 2(F1-1) from slope=-6.20708e-04
 virtual-soft bracket: mass=3.69900, dim(e=-1e-07, mu=m,5m)=3.69897,3.69897
 ln(m/2K)=3.24064, ln(m/2K)+11/24=3.69897
 2(F1-1)+P_soft=-2.19364e-04
```
